\section*{Question (30 marks)}

A plate of 316L steel, 2 mm thick, is vacuum fired at 950\,$^\circ$C for 2 h. It is then held in vacuum at 20\,$^\circ$C, and its hydrogen outgassing is read after 10 h. One condition is changed at a time:

\begin{enumerate}
\item[(a)] the plate is 20 mm thick;
\item[(b)] the firing temperature is 400\,$^\circ$C;
\item[(c)] the plate is held and read at 40\,$^\circ$C;
\item[(d)] residual hydrogen in the furnace keeps the faces at a concentration $c_s>0$ during firing.
\end{enumerate}

Predict the sign of each effect on the flux by reasoning, then calculate its size.

\section*{Model and conventions}

The steel is represented by a model plate with diffusivity $D(T)=D_0\,e^{-E/k_BT}$. The assumed parameters are $D_0=0.5$ mm$^2$/s, $E=0.5$ eV and a uniform initial concentration $c_0=0.005$ hydrogen atoms per nm$^3$. All numerical results belong to this model.

The premises are diffusion across the thickness alone, no trapping, instantaneous heating and cooling, and zero concentration at both faces, except during firing in part (d). The flux $j$ counts hydrogen atoms per area and time leaving one face. The flux of H$_2$ molecules is $j/2$, so ratios of fluxes are the same for atoms and molecules.

\section*{The governing result (6 marks)}

With $x$ measured from one face, the concentration obeys
\begin{equation}
\frac{\partial c}{\partial t}=D\,\frac{\partial^2 c}{\partial x^2},\qquad c(0,t)=c(d,t)=0,\qquad c(x,0)=c_0 .
\end{equation}
Since $D$ depends on time through the temperature, the thermal history enters through the Fourier number
\begin{equation}
F=\frac{1}{d^2}\int_0^t D\bigl(T(t')\bigr)\,dt' .
\end{equation}
Expanding the uniform initial profile in sine functions leaves the odd terms, each with its own decay:
\begin{equation}
c=\sum_{n=0}^{\infty}\frac{4c_0}{(2n+1)\pi}\,\sin\frac{(2n+1)\pi x}{d}\;e^{-(2n+1)^2\pi^2F}.
\end{equation}
The flux out of the face at $x=0$ is $D\,\partial c/\partial x$ taken there:
\begin{equation}
j=\frac{4D(T)\,c_0}{d}\sum_{n=0}^{\infty}e^{-(2n+1)^2\pi^2F}.
\label{eq:series}
\end{equation}
The prefactor contains the diffusivity at the moment of reading, whereas $F$ contains the whole history.

\textbf{Early limit.} Poisson summation turns the series into
\begin{equation}
4\sum_{n=0}^{\infty}e^{-(2n+1)^2\pi^2F}=\frac{1}{\sqrt{\pi F}}\Bigl[1+2\sum_{m=1}^{\infty}(-1)^m e^{-m^2/(4F)}\Bigr].
\end{equation}
For $F\to0$ the bracket tends to 1. At constant temperature $F=Dt/d^2$, and therefore
\begin{equation}
j\to c_0\sqrt{\frac{D}{\pi t}} .
\label{eq:early}
\end{equation}
The thickness has dropped out.

\textbf{Late limit.} The second term of Eq.~(\ref{eq:series}) is $e^{-8\pi^2F}$ times the first. At $F=1/(2\pi^2)=0.0507$ this ratio is $e^{-4}$, or 1.83\,\%, and it falls as $F$ grows. Above this value of $F$ the first term is kept:
\begin{equation}
j\simeq\frac{4D(T)\,c_0}{d}\,e^{-\pi^2F}.
\label{eq:late}
\end{equation}
Integrating the first term of the profile over the thickness gives the fraction of hydrogen still in the plate,
\begin{equation}
\phi\simeq\frac{8}{\pi^2}\,e^{-\pi^2F}.
\label{eq:content}
\end{equation}

\section*{Two reference plates (4 marks)}

\textbf{Unfired plate.} At 20\,$^\circ$C the model diffusivity is $D_r=1270$ nm$^2$/s. After $t_r=10$ h at this temperature, Eq.~(\ref{eq:early}) gives
\begin{equation}
j_u=c_0\sqrt{\frac{D_r}{\pi t_r}}=529\ \text{atoms per }\mu\text{m}^2\text{ and second}.
\end{equation}

\textbf{Fired plate.} At 950\,$^\circ$C the diffusivity is 0.00435 mm$^2$/s, so two hours of firing give
\begin{equation}
F_0=\frac{D(T_f)\,t_f}{d^2}=7.84.
\end{equation}
The 10 h before the reading add $G=D_rt_r/d^2$ to the Fourier number. Since $\pi^2G$ is below $1/1000$, this addition lowers the flux by less than one part in a thousand and is dropped. Equation~(\ref{eq:late}) then gives
\begin{equation}
j_0=10^{-32.5}\ \text{atoms per }\mu\text{m}^2\text{ and second}.
\end{equation}

From Eq.~(\ref{eq:content}), the expected number of original hydrogen atoms left in a plate with 1 m$^2$ of area per face is $10^{-11.7}$. By Markov's inequality, the probability that even one atom remains is no larger than this number. The flux $j_0$ is thus an expectation value for a plate that is almost certainly empty of its original hydrogen. Large factors relative to $j_0$ measure the loss of this depletion, and the comparison with $j_u$ shows how much benefit remains.

\section*{(a) Thicker plate (5 marks)}

\textbf{Reasoning.} Thickness acts twice in Eq.~(\ref{eq:late}). The prefactor $1/d$ lowers the flux, because the concentration gradient is spread over a greater depth. The exponent raises it, because $F$ falls as $1/d^2$. At fixed firing time and temperature,
\begin{equation}
\frac{\partial\ln j}{\partial\ln d}=-1+2\pi^2F .
\end{equation}
This is positive for $F>1/(2\pi^2)$, the range in which the first term is kept. The thicker plate therefore emits more, provided $F$ stays in that range.

\textbf{Calculation.} Ten times the thickness reduces $F$ a hundredfold, to $F_a=0.0784$, which is still above $1/(2\pi^2)$. Hence
\begin{equation}
j_a=\frac{4D_rc_0}{d_a}\,e^{-\pi^2F_a}=0.585\ \text{atoms per }\mu\text{m}^2\text{ and second},
\end{equation}
which is $10^{32.3}$ times $j_0$.

The plate retains 37.4\,\% of its hydrogen, yet its flux is lower than $j_u$ by a factor of 905. The reason is the gradient at the face. Define the depth $\ell=D_rc_0/j$ over which a concentration drop $c_0$ would produce the actual flux. For the unfired plate $\ell=\sqrt{\pi D_rt_r}=0.0120$ mm, and for the fired thick plate $\ell=10.8$ mm. Firing has flattened the gradient much more than it has emptied the plate.

\section*{(b) Cooler firing (5 marks)}

\textbf{Reasoning.} A lower firing temperature reduces $D(T_f)$ and hence $F$. The prefactor contains $D_r$ and does not change. The flux must rise. Differentiating the exponent gives the local response
\begin{equation}
\frac{\partial\ln j}{\partial T_f}=-\pi^2F\,\frac{E}{k_BT_f^2},
\end{equation}
which at 950\,$^\circ$C equals $-0.300$ per kelvin. For a change of several hundred kelvin, $F$ itself must be recalculated.

\textbf{Calculation.} Firing at 400\,$^\circ$C divides the diffusivity by 48.2, so that $F_b=0.162$. The flux becomes
\begin{equation}
j_b=\frac{4D_rc_0}{d}\,e^{-\pi^2F_b}=2.55\ \text{atoms per }\mu\text{m}^2\text{ and second}.
\end{equation}
This is $10^{32.9}$ times $j_0$, but still a factor of 208 below $j_u$.

The plate retains 16.3\,\% of its hydrogen, a smaller fraction than in part (a), and yet emits more per area. Its remaining hydrogen lies closer to the faces, which makes the gradient steeper.

Equal Fourier numbers give equal fluxes at the same reading temperature and thickness. To restore $F_0$ at 400\,$^\circ$C, the firing would have to last 96.4 h.

\section*{(c) Warmer reading (4 marks)}

\textbf{Reasoning.} Heat applied during firing lowers the later flux through $F$. Heat applied at the reading raises the flux through the prefactor, while 10 h at 40\,$^\circ$C still add less than $1/1000$ to $\pi^2F$. The sign is therefore positive, opposite to that of a hotter firing.

\textbf{Calculation.} The exponential containing $F$ cancels from the ratio:
\begin{equation}
\frac{j_c}{j_0}=\frac{D(T_c)}{D(T_r)}=\exp\!\left[\frac{E}{k_B}\left(\frac1{T_r}-\frac1{T_c}\right)\right]=3.54.
\end{equation}
An unfired plate held at the higher temperature for the same 10 h follows Eq.~(\ref{eq:early}). Its flux rises by the square root of this ratio, 1.88, because faster diffusion also depletes the region near its faces sooner.

\section*{(d) Hydrogen in the furnace (6 marks)}

\textbf{Reasoning.} With $c_s>0$ at the faces, firing drives the plate towards the uniform concentration $c_s$ instead of zero. The flux must rise above $j_0$. Because the profile left by firing is nearly flat, the subsequent outgassing resembles that of an unfired plate with initial concentration $c_s$.

\textbf{Calculation.} The diffusion equation is linear, so the difference $c-c_s$ decays during firing as $c$ did before. After cooling, the faces are again at zero concentration, and the flux is
\begin{equation}
j_d=\frac{4D_r}{d}\sum_{n=0}^{\infty}\Bigl[c_s\,e^{-(2n+1)^2\pi^2G}+(c_0-c_s)\,e^{-(2n+1)^2\pi^2(F_0+G)}\Bigr].
\end{equation}
Take an assumed ratio $c_s/c_0=0.001$. The second part is then smaller than the first by more than 20 powers of ten, and the early limit applies to the first:
\begin{equation}
j_d\simeq c_s\sqrt{\frac{D_r}{\pi t_r}}=\frac{c_s}{c_0}\,j_u=0.529\ \text{atoms per }\mu\text{m}^2\text{ and second}.
\end{equation}
This is $10^{32.2}$ times $j_0$.

Neither $d$ nor $t_f$ appears in this limit, so a longer firing at the same $c_s$ leaves the leading flux unchanged. A lower $c_s$ reduces it in proportion. For dilute atomic hydrogen in equilibrium with ideal H$_2$ gas at fixed temperature, Sieverts' law gives $c_s\propto\sqrt{p}$. Reducing the hydrogen pressure in the furnace to one quarter then halves the flux.

\section*{Summary of responses}

\begin{center}
\begin{tabular}{llll}
Change & Sign & Factor on $j_0$ & Cause \\
\hline
(a) thicker plate & $+$ & $10^{32.3}$ & $F$ falls as $1/d^2$ \\
(b) cooler firing & $+$ & $10^{32.9}$ & $F$ falls with $D(T_f)$ \\
(c) warmer reading & $+$ & 3.54 & prefactor $D(T)$ rises \\
(d) furnace hydrogen & $+$ & $10^{32.2}$ & plate retains $c_s$ \\
\end{tabular}
\end{center}